# Condensation and delta summation of a slowly convergent Bessel-Hankel product series

## Result

Let \(0<x<y\), \(d=y-x\) and \(p,q>0\). Define

\[
g_l(p)=-j_l(ipx)\,h_l^{(1)}(ipy),\qquad a_l=(2l+1)\,g_l(p)\,g_l(q),\qquad S=\sum_{l=0}^{\infty}a_l .
\]

All \(a_l\) are positive, and for \(d\ll y\) the series converges slowly. It can be rewritten without approximation as an alternating series,

\[
S=\sum_{m=1}^{\infty}(-1)^{m-1}C(m),\qquad C(m)=\sum_{k=0}^{\infty}2^k\,a_{2^km-1}, \tag{1}
\]

which is the Van Wijngaarden condensation. Let \(s_n=\sum_{m=1}^{n+1}(-1)^{m-1}C(m)\) and \(\omega_n=s_{n+1}-s_n\). Weniger's delta transformation of order \(k\) then gives the approximation

\[
S\approx\delta_k=\frac{\sum_{j=0}^k w_js_j}{\sum_{j=0}^k w_j},\qquad
w_j=(-1)^j\binom kj\frac{(j+1)_{k-1}}{\omega_j}, \tag{2}
\]

where \((a)_n=a(a+1)\cdots(a+n-1)\) and \((a)_0=1\). The exact value for comparison is

\[
S=\frac{E_1[(p+q)d]-E_1[(p+q)(x+y)]}{2pq\,xy},\qquad E_1(z)=\int_z^\infty\frac{e^{-t}}t\,dt. \tag{3}
\]

Equations (1) and (3) are proved below. The convergence of \(\delta_k\) to \(S\) is a numerical finding for the parameters tested.

Units are \(\hbar=c=m_e=1\), so lengths are in reduced Compton wavelengths. In a one-loop self-energy, a photon propagator multiplies an electron propagator between the same two points. At electron energy \(z=iu\), \(u>0\), the scalar factor of the free electron propagator decays with \(q=\sqrt{1-z^2}=\sqrt{1+u^2}\). If the bound-state energy is dropped from the photon's argument, the photon factor decays with \(p=u\). The series is a model of this product: \(pq\,S\) is the average of \(e^{-(p+q)R}/R^2\) over the relative direction of the two points, where \(R\) is their distance. The model omits the Dirac matrices, the Coulomb potential, the wave functions and renormalization, so \(S\) is not a level shift.

## The closed form

Let \(R\) be the distance between points at radii \(r\) and \(y\), separated by the angle \(\theta\). The function \(G_p=e^{-pR}/(pR)\) obeys \((\nabla^2-p^2)G_p=-(4\pi/p)\,\delta^3\). Write \(G_p=\sum_l(2l+1)\,g_l\,P_l(\cos\theta)\) and use

\[
\delta^3=\frac{\delta(r-y)}{y^2}\sum_l\frac{2l+1}{4\pi}P_l(\cos\theta).
\]

Each partial wave then satisfies

\[
\frac1{r^2}\frac{d}{dr}\!\left(r^2\frac{dg_l}{dr}\right)-\left[\frac{l(l+1)}{r^2}+p^2\right]g_l=-\frac{\delta(r-y)}{p\,y^2}.
\]

Regularity at the origin and decay at infinity require \(g_l=N\,j_l(ipr_<)\,h_l^{(1)}(ipr_>)\). Integration across \(r=y\) fixes the jump of the derivative:

\[
N\,ip\,\big[j_lh_l'-j_l'h_l\big]_{ipy}=-\frac1{p\,y^2}.
\]

The quantity \(z^2(j_lh_l'-j_l'h_l)\) is constant, because both functions solve the same radial equation. At large \(z\), with \(\varphi=z-l\pi/2\), one has \(j_l\to\sin\varphi/z\) and \(h_l\to e^{i\varphi}/(iz)\). The constant is therefore \(e^{i\varphi}(\sin\varphi+i\cos\varphi)=i\). At \(z=ipy\) the bracket is \(i/(-p^2y^2)\), the left side becomes \(N/(p\,y^2)\), and \(N=-1\). This is the sign in the definition of \(g_l\).

For \(x<y\) the expansions converge geometrically and may be multiplied and integrated term by term. With \(v=\cos\theta\) and \(\tfrac12\int_{-1}^1P_lP_{l'}\,dv=\delta_{ll'}/(2l+1)\),

\[
\frac12\int_{-1}^{1}G_pG_q\,dv=\sum_l\frac{(2l+1)^2}{2l+1}\,g_l(p)g_l(q)=S .
\]

Since \(R^2=x^2+y^2-2xyv\), we have \(dv=-R\,dR/(xy)\). The limits \(v=1\) and \(v=-1\) correspond to \(R=d\) and \(R=x+y\), so

\[
S=\frac1{2xy}\int_d^{x+y}\frac{e^{-(p+q)R}}{pq\,R^2}\,R\,dR
=\frac1{2pq\,xy}\int_d^{x+y}\frac{e^{-(p+q)R}}R\,dR ,
\]

which is (3). As \(d\to0\) the sum diverges like \(-\ln d\). This singularity is integrable over the radii, but quadrature points close to \(x=y\) still have to be evaluated.

## Terms that can be computed at any index

Condensation needs \(a_l\) at widely spaced, large \(l\). The standard series

\[
j_l(z)=z^l\sum_{s\ge0}\frac{(-z^2/2)^s}{s!\,(2l+2s+1)!!},\qquad
h_l^{(1)}(z)=(-i)^{l+1}\frac{e^{iz}}z\sum_{s=0}^l\frac{(l+s)!}{s!\,(l-s)!}\left(\frac i{2z}\right)^s
\]

supply them. At \(z=ipx\), \(-z^2=p^2x^2\), and the first gives

\[
j_l(ipx)=\frac{i^l(px)^l}{(2l+1)!!}F_l(px),\qquad
F_l(t)=\sum_{s\ge0}\frac{(t^2/2)^s}{s!\,(2l+3)(2l+5)\cdots(2l+2s+1)} .
\]

In the second, \((-i)^{l+1}/i=-(-i)^l\) and \(i/(2z)=1/(2py)\). Put \(s=l-r\) and take out the \(r=0\) term, which is \((2l)!/[l!\,(2py)^l]=(2l-1)!!/(py)^l\):

\[
h_l^{(1)}(ipy)=-(-i)^l\,\frac{e^{-py}}{py}\,\frac{(2l-1)!!}{(py)^l}\,H_l(py),\qquad
H_l(t)=\sum_{r=0}^l\frac{(2l-r)!\,l!}{(2l)!\,(l-r)!\,r!}(2t)^r .
\]

The phases combine to \(i^l(-i)^l=1\), and \((2l-1)!!/(2l+1)!!=1/(2l+1)\). Hence

\[
g_l(p)=\frac{1}{(2l+1)\,p}\,\frac{x^l}{y^{l+1}}\;F_l(px)\;e^{-py}H_l(py). \tag{4}
\]

Every summand in \(F_l\) and \(H_l\) is positive, so there is no cancellation and \(g_l>0\). The number of summands required grows with \(py\). In double precision the separate factors can overflow when \(px\) or \(py\) exceeds about 710, which for \(y=137\) means a decay constant above about 5.2. Larger arguments need rescaled factors.

## Why the direct sum is slow

At fixed argument \(t\), \(F_l(t)\to1\) and \(H_l(t)\to e^t\) as \(l\to\infty\). Equation (4) then gives

\[
a_l\simeq\frac{(x/y)^{2l}}{(2l+1)\,pq\,y^2}. \tag{5}
\]

For \(d\ll y\), \((x/y)^{2l}\approx e^{-2ld/y}\). The tail beyond a large \(L\) is approximately

\[
\frac1{pq\,y^2}\int_L^\infty\frac{e^{-2ld/y}}{2l}\,dl=\frac{E_1(2Ld/y)}{2pq\,y^2}.
\]

Dividing by (3), with \(xy\approx y^2\) and the far-side term neglected, gives

\[
\frac{\text{tail}}{S}\approx\frac{E_1(2Ld/y)}{E_1[(p+q)d]}. \tag{6}
\]

At fixed \(d\) and fixed relative accuracy, \(L\) is proportional to \(y\). An electron in a hydrogen-like ion of low nuclear charge \(Z\) sits at radii of order \(1/(Z\alpha)\), whereas the kernel still varies over distances of order \(1/(p+q)\). The number of partial waves therefore grows like \(1/Z\) in this model.

Take \(Z=1\), \(y=1/\alpha=137.036\), \(d=0.1\) and \(u=1\), so that \(p=1\) and \(q=1.41421\). The printed value \(S=2.01898\times10^{-5}\) corresponds to

\[
E_1[(p+q)d]\approx2pq\,xy\,S=2(1.41421)(136.936)(137.036)(2.01898\times10^{-5})=1.072 .
\]

For a relative tail of \(10^{-10}\), (6) requires \(E_1(t)=1.07\times10^{-10}\), that is \(t\approx19.9\), and

\[
L\approx\frac{ty}{2d}=\frac{19.9\times137.036}{0.2}\approx1.36\times10^4 .
\]

Direct summation needs 13642 terms. For \(Z=10\) at the same \(d\) it needs 1360, a ratio of 10.03.

## Proof of the condensation

Let \(b(n)=a_{n-1}\), so \(C(m)=\sum_k2^kb(2^km)\). By (5), \(b(n+1)/b(n)\to(x/y)^2<1\). Thus \(C(m)\) converges, and \(b\) decreases beyond some index. Separating \(k=0\) and shifting \(k\) by one in the rest gives

\[
C(m)=b(m)+2\sum_{k\ge0}2^kb(2^k\cdot2m)=b(m)+2C(2m).
\]

An alternating sum is the full sum minus twice its even-index part. Therefore

\[
\begin{aligned}
\sum_{m=1}^{2N}(-1)^{m-1}C(m)&=\sum_{m=1}^{2N}C(m)-\sum_{m=1}^{N}2C(2m)\\
&=\sum_{m=1}^{2N}C(m)-\sum_{m=1}^{N}\big[C(m)-b(m)\big]\\
&=\sum_{m=1}^{N}b(m)+\sum_{m=N+1}^{2N}C(m).
\end{aligned} \tag{7}
\]

It remains to show that the last sum vanishes as \(N\to\infty\). Choose \(N\) so large that \(b\) decreases beyond it. For \(m>N\), \(b(2^km)\) is then the smallest of the \(2^k\) values in the block ending at \(2^km\):

\[
2^kb(2^km)\le\sum_{n=2^k(m-1)+1}^{2^km}b(n).
\]

For \(m=N+1,\dots,2N\) these blocks join to cover \(2^kN<n\le2^{k+1}N\). Summing over \(k\) covers every \(n>N\) once, so

\[
0<\sum_{m=N+1}^{2N}C(m)\le\sum_{n>N}b(n)\to0 .
\]

The term \(C(2N)\) belongs to the sum on the left and also vanishes, so partial sums with an odd number of terms have the same limit. This proves (1).

In the example the largest term is at \(l=141\). At \(N=300\), beyond this maximum, the remainder in (7) is \(0.5203\,S\) and its bound is \(0.5207\,S\).

The proof uses one sign and eventual decrease. It does not cover a series with oscillating factors \(P_l(\cos\theta)\), nor complex decay constants.

## The shape of the condensed series

Regard \(a_l\) as a smooth function \(f(\nu)\) of \(\nu=l+\tfrac12\). For \(m\) well below the width of this profile, neglect the offset of one half, replace the sum over \(k\) by an integral over \(\tau\), and extend it to \(-\infty\), where \(f\) is small. With \(\nu=2^\tau m\), \(d\nu=\nu\ln2\,d\tau\), so \(2^\tau d\tau=d\nu/(m\ln2)\) and

\[
C(m)\approx\int_{-\infty}^{\infty}2^\tau f(2^\tau m)\,d\tau=\frac1{m\ln2}\int_0^\infty f\,d\nu\approx\frac{S}{m\ln2}. \tag{8}
\]

The condensed series thus resembles \((S/\ln2)(1-\tfrac12+\tfrac13-\dots)\). No error bound is derived for (8), and it is checked here only for the example: \(m\,C(m)\ln2/S\) is 0.999998 at \(m=1\) and 0.99595 at \(m=26\).

The deficit at \(m=26\) can be estimated from the extension to negative \(k\), which adds \(\sum_{k\ge1}2^{-k}f(2^{-k}m)\). At imaginary argument of modulus \(t\), the functions \(t\,j_l\) and \(t\,h_l\) grow or decay at the local rate \(\sqrt{1+l(l+1)/t^2}\approx1+l(l+1)/(2t^2)\) for \(l\ll t\). Integrating this rate inward from large \(t\), where \(|j_l|\to e^t/(2t)\) and \(|h_l|\to e^{-t}/t\), gives, with \(\lambda=l(l+1)/(2p)\),

\[
|j_l(ipx)|\approx\frac{e^{px-\lambda/x}}{2px},\qquad |h_l^{(1)}(ipy)|\approx\frac{e^{-py+\lambda/y}}{py}.
\]

At \(l=13\) and \(p=1\) the corrections \(\lambda/x\) and \(\lambda/y\) are each about 0.7, but in the product only \(\lambda d/(xy)\approx5\times10^{-4}\) remains. Thus \(g_l(p)\approx e^{-pd}/(2p^2xy)\). Hence \(f\approx\kappa\nu\) with \(\kappa=e^{-(p+q)d}/(2p^2q^2x^2y^2)=5.6\times10^{-10}\). The added part is \(\kappa m\sum_{k\ge1}4^{-k}=\kappa m/3\). Relative to (8) it is \(\kappa m^2\ln2/(3S)\approx0.0043\), close to the observed 0.0040.

An alternating series of this shape still converges slowly. Let \(\rho_n=(S-s_n)/\omega_n\). From \(S-s_n=\omega_n+(S-s_{n+1})\),

\[
\rho_n=1+\rho_{n+1}\frac{\omega_{n+1}}{\omega_n}=1-\rho_{n+1}\frac{C(M+1)}{C(M)},\qquad M=n+2 .
\]

If \(C(m)\propto1/m\), the ratio is \(M/(M+1)\approx1-1/M\). Inserting \(\rho=\tfrac12+\beta/M\) on both sides and keeping order \(1/M\) gives

\[
\frac12+\frac\beta M=\frac12-\frac\beta M+\frac1{2M},
\]

so \(\beta=\tfrac14\). At \(M=26\) this predicts \(\rho=0.5096\), and the computed value is 0.5097. The relative error after 25 condensed terms is then

\[
\frac{\rho\,C(26)}S=\frac{0.5097\times1.11577\times10^{-6}}{2.01898\times10^{-5}}=0.0282 ,
\]

in agreement with the printed 2.82 per cent. A second transformation is needed.

## The delta transformation

The last result shows that the remainder is the first omitted term times a slowly varying factor. This suggests the model

\[
s_n=s+\omega_n\sum_{j=0}^{k-1}\frac{c_j}{(n+1)_j}. \tag{9}
\]

Subtract \(s\) and multiply by \((n+1)_{k-1}/\omega_n\). Cancelling common factors gives

\[
(n+1)_{k-1}\frac{s_n-s}{\omega_n}=\sum_{j=0}^{k-1}c_j\,(n+1+j)_{k-1-j}.
\]

The right side is a polynomial in \(n\) of degree at most \(k-1\), so its \(k\)-th finite difference is zero. At \(n=0\) that difference is \(\sum_j(-1)^{k-j}\binom kj\) times the values at \(n=j\). Dropping the common factor \((-1)^k\) leaves

\[
\sum_{j=0}^k(-1)^j\binom kj(j+1)_{k-1}\frac{s_j-s}{\omega_j}=0 ,
\]

and solving for \(s\) gives (2). For a sequence of the form (9) the limit is recovered without error. For other sequences, \(\delta_k\) is an approximation that uses \(C(1),\dots,C(k+2)\).

The order \(k=1\) can be followed by hand. Here \((j+1)_0=1\), \(\omega_0=-C(2)\) and \(\omega_1=C(3)\), so \(w_0=-1/C(2)\) and \(w_1=-1/C(3)\). Then

\[
\delta_1=\frac{s_0\,C(3)+s_1\,C(2)}{C(2)+C(3)} .
\]

In units of \(10^{-5}\), \(C(1)=2.91277\), \(C(2)=1.45637\) and \(C(3)=0.97089\). Thus \(s_0=2.91277\), \(s_1=1.45640\), and

\[
\delta_1=\frac{2.82798+2.12106}{2.42726}=2.0389 ,
\]

which is 0.99 per cent above \(S\). In double precision, higher orders give:

| order \(k\) | relative error of \(\delta_k\) |
|---|---|
| 2 | \(1.2\times10^{-3}\) |
| 4 | \(1.5\times10^{-6}\) |
| 8 | \(2.1\times10^{-9}\) |
| 12 | \(6.6\times10^{-12}\) |
| 16 | \(3.3\times10^{-15}\) |

From order 16 the error stays at the level of double-precision rounding.

## Error propagation

Suppose each \(s_j\) carries an error of at most \(\epsilon\), with the weights held fixed. Then

\[
|\Delta\delta_k|\le\Gamma\epsilon,\qquad \Gamma=\frac{\sum_j|w_j|}{\left|\sum_jw_j\right|}.
\]

After condensation \(\omega_j=(-1)^{j+1}C(j+2)\). Its sign cancels that of \((-1)^j\), all \(w_j\) are negative, and \(\Gamma=1\): \(\delta_k\) is a weighted mean of the partial sums. Relative errors \(\eta_j\) in the weights change it, to first order, by \(\sum_jw_j\eta_j(s_j-\delta_k)/\sum_jw_j\). This is at most \(\max|\eta_j|\) times the largest \(|s_j-\delta_k|\), so these errors are not amplified either.

If (2) is applied to the original series, \(\omega_j=a_{j+1}>0\). The weights alternate in sign and their sum cancels. At order 24 the computed \(\Gamma\) is about \(3.5\times10^{15}\), comparable with the inverse of the rounding unit, and the relative error is 1.00. This \(\Gamma\) indicates a loss of all digits; its own value is affected by the same cancellation. The terms used also lie on the rising side of the maximum at \(l=141\), far from the asymptotic regime (5). The calculation does not separate the two difficulties.

The gap \(d\) needs separate care. Since \(dE_1(cz)/dz=-e^{-cz}/z\), an error \(\Delta d\) changes \(S\), through the near-side term of (3), by

\[
\frac{\Delta S}{S}\approx-\frac{e^{-(p+q)d}}{E_1[(p+q)d]}\,\frac{\Delta d}{d}.
\]

If \(d\) is formed by subtracting rounded radii, \(\Delta d/d\) is of order \(y/d\) times the rounding unit. This loss is avoided by taking \(d\) as input and evaluating \((x/y)^l=\exp[l\ln(1-d/y)]\) with a logarithm accurate for small \(d/y\).

## Amount of work

With \(m\le26\) and \(2^km\le n_{\max}\), each index used is a power of two times one of the 13 odd numbers up to 25. The number of distinct terms therefore grows by about 13 for each doubling of \(n_{\max}\), or \(13\log_2 10\approx43\) per decade. The cutoff \(n_{\max}\) is set by \((x/y)^{2l}\approx e^{-45}\) and is proportional to \(y/d\).

For \(d=0.1\), 0.01 and 0.001 the method at order 24 uses 158, 200 and 244 terms. The relative errors lie between \(1.6\times10^{-15}\) and \(5.8\times10^{-15}\). By (6), the direct sum grows nearly in proportion to \(y/d\) instead, since the required value of \(2Ld/y\) changes only slowly with \(d\). When \(d/y\) is not small, direct summation is short and the transformation brings little.

The same procedure applies to the single-product series. At \(\theta=0\) the addition theorem gives

\[
\sum_{l=0}^\infty(2l+1)\,g_l(p)=\frac{e^{-pd}}{pd}.
\]

Its terms decay like \((x/y)^l\), half as fast in the exponent as those of \(S\). For \(p=1\) and \(d=0.1\) the sum is \(e^{-0.1}/0.1=9.04837418\). Order 24 reproduces it from 171 terms with a relative error of \(5.6\times10^{-16}\).

On an integration contour where \(p\) or \(q\) is complex, the \(C(m)\) are complex. The argument for \(\Gamma=1\) then no longer holds, and \(\Gamma\) has to be monitored together with the change of \(\delta_k\) from one order to the next. The numerical check that follows covers real decay constants.

## Computed values

```
fine-structure constant: 0.0072973526
outer radius y for Z=1: 137.035999 reduced Compton wavelengths
gap d = y-x: 0.1 reduced Compton wavelengths
decay constants p, q: 1.000000, 1.414214 m_e c/hbar
ratio x/y: 0.99927026
radial product vs Bessel-Hankel, worst relative error: 7.6e-14
radial product vs angular quadrature, worst relative error: 9.4e-12
closed form S (Z=1): 2.01898405743336e-05 (dimensionless)
direct sum of 41110 terms: 2.01898405743337e-05 (dimensionless)
direct sum, relative error: 5.8e-15
largest term at l = 141
direct terms for relative error 1e-10, Z=1: 13642
direct terms for relative error 1e-10, Z=10: 1360
ratio of these counts, Z=1 to Z=10: 10.031
condensation identity at N=300, relative mismatch: 0.0e+00
its remainder / S: 0.520298, bound (tail) / S: 0.520742
condensed term C(1): 2.91277315e-05, m C(m) ln2 / S: 0.9999982
condensed term C(2): 1.45637263e-05, m C(m) ln2 / S: 0.9999887
condensed term C(3): 9.70894612e-06, m C(m) ln2 / S: 0.9999676
condensed term C(26): 1.11576658e-06, m C(m) ln2 / S: 0.9959540
delta order 2: 2.01653982464987e-05, relative error 1.2e-03
delta order 4: 2.01898716082419e-05, relative error 1.5e-06
delta order 8: 2.01898405328907e-05, relative error 2.1e-09
delta order 12: 2.01898405742005e-05, relative error 6.6e-12
delta order 16: 2.01898405743337e-05, relative error 3.3e-15
delta order 20: 2.01898405743337e-05, relative error 6.9e-15
delta order 24: 2.01898405743337e-05, relative error 5.8e-15
distinct Bessel-Hankel terms used at order 24: 158
largest l + 1 allowed in condensed terms: 30821
error amplification after condensation: 1.000000
condensation alone, 25 terms, relative error: 2.82e-02
its remainder / first omitted term: 0.50969
delta alone, order 24, relative error: 1.00e+00
error amplification of delta alone (double precision): 3.5e+15
gap 0.1: S = 2.018984057433e-05, terms 158, relative error 5.8e-15
gap 0.01: S = 5.969745526912e-05, terms 200, relative error 1.6e-15
gap 0.001: S = 1.026386962804e-04, terms 244, relative error 2.0e-15
single-product series, closed form: 9.048374180360 (dimensionless)
single-product series, order 24: 9.048374180360, terms 171
single-product series, relative error: 5.6e-16
```
